# Berry curvature peaks and k-grid errors in the anomalous Hall conductivity: a numerical check

```python
# Massive Dirac crossing H = hbar v (kx sx + ky sy) + m sz; k0 = m/(hbar v), xi = 1/k0.
# Lower band: Omega = k0/(2 (k^2+k0^2)^1.5), peak xi^2/2, flux(k) = pi(1-k0/sqrt(k^2+k0^2)).
# Uniform grid of spacing 2 pi/L, fractional shift s from the crossing:
#   flux sum = pi * sum_{p,q} exp(-L sqrt(p^2+q^2)/xi) cos(2 pi (p s1 + q s2)).
# Quadtree (split if hbar v h > eta |d|): error ~ eta^2, +3 pi/eta^2 leaves per halving of m.
# Lattice: d = (t sin kx a, t sin ky a, m - t(2 - cos kx a - cos ky a)), t = hbar v/a,
# Chern number C = flux/(2 pi) = 1, sigma_xy = -(e^2/h) C, N x N grid has L = N a.
import numpy as np, sympy as sp
from scipy.constants import hbar, e, h as planck
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy.special import j0
pi = np.pi
v, m, a, eps, eta = 5.0e5, 1.6e-21, 3.0e-10, 1e-3, 0.08
hv = hbar*v; k0 = m/hv; xi = 1/k0; t = hv/a
sx = np.array([[0, 1], [1, 0]], complex); sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1, -1]).astype(complex)
rng = np.random.default_rng(1)
def mat(x, y, z):
    return sum(np.asarray(c, float)[..., None, None]*s for c, s in ((x, sx), (y, sy), (z, sz)))
def kubo(H, Hx, Hy, mu):            # curvature summed over occupied eigenstates
    E, U = np.linalg.eigh(H); X = U.conj().T@Hx@U; Y = U.conj().T@Hy@U
    return sum(-2*(X[n, 1-n]*Y[1-n, n]).imag/(E[1]-E[0])**2 for n in (0, 1) if E[n] < mu)
def kubo_cone(kx, ky, mu=0.0): return kubo(mat(hv*kx, hv*ky, m), hv*sx, hv*sy, mu)
def om(x, y): return 0.5/(x*x + y*y + 1)**1.5      # k in units of k0, Omega in xi^2
def dvec(kx, ky, mm): return t*np.sin(kx*a), t*np.sin(ky*a), mm - t*(2-np.cos(kx*a)-np.cos(ky*a))
def e_lat(kx, ky, mm): return np.sqrt(sum(c*c for c in dvec(kx, ky, mm)))
def om_lat(kx, ky, mm):
    cx, cy = np.cos(kx*a), np.cos(ky*a)
    return (t*a)**2*(t*(cx+cy) + (mm-2*t)*cx*cy)/(2*e_lat(kx, ky, mm)**3)

# curvature formulas against diagonalization
peak = kubo_cone(0, 0)
assert abs(peak/(hv**2/(2*m*m)) - 1) < 1e-10
for _ in range(20):
    x, y = rng.normal(size=2)*3
    assert abs(kubo_cone(x*k0, y*k0)/(xi**2*om(x, y)) - 1) < 1e-9
    kx, ky = rng.uniform(-pi, pi, 2)/a
    K = kubo(mat(*dvec(kx, ky, m)), t*a*(np.cos(kx*a)*sx - np.sin(kx*a)*sz),
             t*a*(np.cos(ky*a)*sy - np.sin(ky*a)*sz), 0.0)
    assert abs(K - om_lat(kx, ky, m)) < 1e-9*a*a*(1 + abs(K)/a**2)
# enclosed flux against the Berry phase of eigenvectors on a circle
def loop_phase(k, n=4000):
    th = 2*pi*np.arange(n)/n
    u = np.linalg.eigh(mat(hv*k*np.cos(th), hv*k*np.sin(th), m + 0*th))[1][:, :, 0]
    return -np.angle(np.prod(np.sum(u.conj()*np.roll(u, -1, 0), 1)))
frac_k0 = loop_phase(k0)/pi
assert abs(frac_k0 - (1 - 2**-0.5)) < 1e-5
radii = {f: k0*np.sqrt((1-f)**-2 - 1) for f in (0.5, 0.9, 0.99)}
for f, r in radii.items(): assert abs(loop_phase(r)/pi - f) < 1e-5
# chemical potential in the gap and in either band
def flux_mu(mu):
    xf = np.sqrt(max((mu/m)**2 - 1, 1e-6)); g = lambda x: 2*pi*x*k0**2*kubo_cone(x*k0, 0, mu)
    return quad(g, 0, xf)[0] + quad(g, xf, np.inf)[0]
assert abs(flux_mu(0.5*m) - pi) < 1e-6
for mu in (3*m, -3*m): assert abs(flux_mu(mu) - pi*m/abs(mu)) < 1e-6
# Fourier transform: line integral, and an independent Hankel quadrature
assert abs(quad(lambda y: om(0.7, y), -np.inf, np.inf)[0] - 1/1.49) < 1e-8
gx, gw = np.polynomial.legendre.leggauss(8)
kk = (np.arange(0, 2000, 0.25)[:, None] + 0.125*(gx+1)); ww = 0.125*gw
for R in (0.5, 2.0, 5.0):
    assert abs(np.sum(ww*2*pi*kk*om(kk, 0)*j0(kk*R)) - pi*np.exp(-R)) < 1e-6
# exact flux through a rectangle
G = lambda x, y: 0.5*np.arctan(x*y/np.sqrt(x*x + y*y + 1))
rect = lambda x1, x2, y1, y2: G(x2, y2) - G(x1, y2) - G(x2, y1) + G(x1, y1)
assert abs(rect(-1, 2, -0.5, 3) - dblquad(lambda y, x: om(x, y), -1, 2, -0.5, 3)[0]) < 1e-7
# explicit k-grid sum against the real-space series
def grid_sum(L, s, n=300):          # L in xi; region beyond the finite grid added exactly
    h = 2*pi/L; i = np.arange(-n, n+1)
    lim = [h*(q*(n+0.5) + c) for c in s for q in (-1, 1)]
    return h*h*om(h*(i+s[0])[:, None], h*(i+s[1])[None, :]).sum() + pi - rect(*lim)
def shells(L, s):
    n = int(40/L) + 2; p, q = np.meshgrid(np.arange(-n, n+1), np.arange(-n, n+1))
    ok = (p != 0) | (q != 0)
    return np.hypot(p, q)[ok], np.cos(2*pi*(p*s[0] + q*s[1]))[ok]
def series_err(L, s):
    r, c = shells(L, s); return pi*np.sum(np.exp(-L*r)*c)
for L in (1.0, 3.0, 6.0):
    for s in ((0, 0), (0.5, 0.5), (0.25, 0.25), (0.13, 0.37)):
        assert abs(grid_sum(L, s) - pi - series_err(L, s)) < 1e-6
quarter = grid_sum(6.0, (0.25, 0.25)) - pi
assert abs(quarter/(-4*pi*np.exp(-12)) - 1) < 0.02
on_c, off_c = grid_sum(0.05, (0, 0)), grid_sum(0.05, (0.5, 0.5))
assert abs(on_c/(2*pi**2/0.05**2) - 1) < 1e-4 and off_c < 0.1
assert abs(grid_sum(0.1, (0.5, 0.5))/off_c - 2) < 0.01
# lattice model on uniform grids
def chern_uniform(N, s, mm=m):
    h = 2*pi/(N*a); k = h*(np.arange(N) + s)
    return h*h*om_lat(k[:, None], k[None, :], mm).sum()/(2*pi)
L_lead = np.log(2/eps)
L_full = brentq(lambda L: series_err(L, (0, 0))/(2*pi) - eps, 3, 20)
N_need = int(np.ceil(L_full*xi/a)); kappa = -np.log(1 - m/t)/a
table = []
for N in (20, 100, 200, 400, N_need):
    L = N*a/xi; scale = series_err(L, (0, 0))/(2*pi); row = [N, L]
    for s in (0.0, 0.5):
        C = chern_uniform(N, s); r, c = shells(L, (s, s))
        corr = 0.5*np.sum((1 + m/(2*t) + 1/(2*N*r))*np.exp(-kappa*N*a*r)*c)
        assert abs(C - 1 - series_err(L, (s, s))/(2*pi)) < 0.05*scale   # O(m/t * L/xi) lattice terms
        assert abs(C - 1 - corr) < 3e-3*scale                           # second-order remainder
        row += [C - 1, series_err(L, (s, s))/(2*pi)]
    table.append(row)
assert 0 < table[-1][2] < eps and chern_uniform(int(0.9*N_need), 0.0) - 1 > eps
assert abs((chern_uniform(N_need//2, 0.0, 2*m) - 1)/table[-1][2] - 1) < 0.08
# Laplacian and error bounds for the refined midpoint rule
X, Y = sp.symbols('X Y', real=True); S = X**2 + Y**2 + 1; f = S**sp.Rational(-3, 2)/2
res = sp.diff(f, X, 2) + sp.diff(f, Y, 2) - (9*(S-1) - 6)/2*S**sp.Rational(-7, 2)
assert abs(float(res.subs({X: 0.3, Y: 1.7}))) < 1e-12 and abs(float(res.subs({X: 0.1, Y: 0.2}))) < 1e-12
w = lambda s: pi/48*(9*s - 15)*s**-2.5
neg, pos = quad(w, 1, 5/3)[0], quad(w, 5/3, np.inf)[0]
lo, hi = pos/4 + neg, pos + neg/4
def quadtree(scale, x0, y0, size, et):   # scale(k) = |d|/(hbar v)
    x, y, h, out, ev = np.array([x0]), np.array([y0]), size, [], 0
    while x.size:
        ev += x.size; sp_ = h > et*scale(x, y)
        out.append((x[~sp_], y[~sp_], np.full((~sp_).sum(), h)))
        x, y = x[sp_], y[sp_]; q = h/4
        x, y = np.concatenate([x-q, x+q, x-q, x+q]), np.concatenate([y-q, y-q, y+q, y+q]); h /= 2
    return [np.concatenate(c) for c in zip(*out)] + [ev]
for et in (0.05, 0.1, 0.4):
    for _ in range(3):
        x0, y0 = rng.uniform(-20, 20, 2)
        x, y, h, _ev = quadtree(lambda p, q: np.sqrt(p*p + q*q + 1), x0, y0, 512.0, et)
        deficit = rect(x0-256, x0+256, y0-256, y0+256) - np.sum(h*h*om(x, y))
        assert lo < deficit/et**2 < hi
        hit = (abs(x) <= h/2) & (abs(y) <= h/2)
        assert hit.any() and h[hit].max() <= et/np.sqrt(1 - et*et/2)
def tree_lat(mm): return quadtree(lambda p, q: e_lat(p, q, mm)/hv, 0.731/a, -1.283/a, 2*pi/a, eta)
x, y, h, evals = tree_lat(m)
C_ad = np.sum(h*h*om_lat(x, y, m))/(2*pi); dk = h/4
lap = (om_lat(x+dk, y, m) + om_lat(x-dk, y, m) + om_lat(x, y+dk, m) + om_lat(x, y-dk, m)
       - 4*om_lat(x, y, m))/dk**2
lead = np.sum(h**4*lap)/24/(2*pi)
assert abs(1 - C_ad) < eps and abs((1 - C_ad)/lead - 1) < 0.05 and N_need**2 > 20*evals
leaves = [tree_lat(m/2**j)[0].size for j in range(5)]
assert np.all(abs(np.diff(leaves)/(3*pi/eta**2) - 1) < 0.10)   # cell-counting noise at circle edges
# link-variable Chern number, crossing at a plaquette centre
def chern_link(N):
    k = 2*pi/(N*a)*(np.arange(N) + 0.5); KX, KY = np.meshgrid(k, k, indexing='ij')
    u = np.linalg.eigh(mat(*dvec(KX, KY, m)))[1][..., 0]
    ux, uy = (np.sum(u.conj()*np.roll(u, -1, ax), -1) for ax in (0, 1))
    return -np.angle(ux*np.roll(uy, -1, 0)*np.roll(ux, -1, 1).conj()*uy.conj()).sum()/(2*pi)
N_link = min(N for N in range(4, 200) if 2 - 2*np.cos(pi/N) < m/t)
for N in range(20, 46): assert abs(chern_link(N) - (N >= N_link)) < 1e-8

g0 = e*e/planck
print(f"v = {v:.3e} m/s, a = {a:.3e} m, eps = {eps:.0e}, eta = {eta}")
print(f"m = {m:.3e} J ({m/e*1e3:.2f} meV)")
print(f"hbar v = {hv:.4e} J m, t = {t:.4e} J, m/t = {m/t:.5f}")
print(f"k0 = {k0:.4e} 1/m, xi = {xi:.4e} m, xi/a = {xi/a:.2f}")
print(f"lattice kappa = {kappa:.4e} 1/m, kappa/k0 = {kappa/k0:.5f}")
print(f"peak curvature = {peak:.4e} m^2, peak/a^2 = {peak/a**2:.0f}")
print(f"zone area fraction inside k0 = {pi*k0**2/(2*pi/a)**2:.3e}")
print(f"flux fraction inside k0 = {frac_k0:.4f}")
for f_, r in radii.items(): print(f"radius for {f_:.0%} of flux = {r:.4e} 1/m, k/k0 = {r/k0:.3f}")
print(f"flux at mu = 0.5 m: {flux_mu(0.5*m):.5f} rad; at mu = 3 m: {flux_mu(3*m):.5f} rad")
print(f"cone, L = 0.05 xi: sum on crossing = {on_c:.1f} rad, shift 1/2 = {off_c:.4f} rad")
print(f"cone, L = 6 xi: error shift 0 = {grid_sum(6.0,(0,0))-pi:.4e} rad, shift 1/4 = {quarter:.4e} rad")
print("N, L/xi, C-1 (shift 0: grid, series), C-1 (shift 1/2: grid, series)")
for r in table: print(f"{r[0]:4d} {r[1]:.3f} {r[2]:+.4e} {r[3]:+.4e} {r[4]:+.4e} {r[5]:+.4e}")
print(f"L/xi needed: leading ln(2/eps) = {L_lead:.3f}, full series = {L_full:.3f}")
print(f"N needed = {N_need}, L = {N_need*a:.4e} m, points = {N_need**2}")
print(f"cone deficit bounds / eta^2: {lo:.4f} to {hi:.4f} rad")
print(f"adaptive: 1-C = {1-C_ad:.4e}, Laplacian estimate = {lead:.4e}")
print(f"adaptive: leaves = {x.size}, cells visited = {evals}, uniform/visited = {N_need**2/evals:.1f}")
print(f"adaptive: smallest h = {h.min():.3e} 1/m, bound = {eta*k0/np.sqrt(1-eta**2/2):.3e} 1/m")
print(f"leaves for m, m/2, m/4, m/8, m/16: {leaves}")
print(f"increments {[int(i) for i in np.diff(leaves)]}, 3 pi/eta^2 = {3*pi/eta**2:.0f}")
print(f"link threshold N = {N_link}, pi sqrt(t/m) = {pi*np.sqrt(t/m):.2f}")
print(f"link C at N-1 = {abs(chern_link(N_link-1)):.3f}, at N = {chern_link(N_link):.3f}")
print(f"e^2/h = {g0:.5e} S, one cone |sigma| = {g0*flux_mu(0.5*m)/(2*pi):.4e} S")
print(f"sigma_xy N=20: shift 0 = {-g0*(1+table[0][2]):.4e} S, shift 1/2 = {-g0*(1+table[0][4]):.4e} S")
print(f"sigma_xy N={N_need} shift 0 = {-g0*(1+table[-1][2]):.4e} S, adaptive = {-g0*C_ad:.4e} S")
print("all good")
```

Running it gives:

```
v = 5.000e+05 m/s, a = 3.000e-10 m, eps = 1e-03, eta = 0.08
m = 1.600e-21 J (9.99 meV)
hbar v = 5.2729e-29 J m, t = 1.7576e-19 J, m/t = 0.00910
k0 = 3.0344e+07 1/m, xi = 3.2955e-08 m, xi/a = 109.85
lattice kappa = 3.0483e+07 1/m, kappa/k0 = 1.00458
peak curvature = 5.4303e-16 m^2, peak/a^2 = 6034
zone area fraction inside k0 = 6.594e-06
flux fraction inside k0 = 0.2929
radius for 50% of flux = 5.2557e+07 1/m, k/k0 = 1.732
radius for 90% of flux = 3.0192e+08 1/m, k/k0 = 9.950
radius for 99% of flux = 3.0343e+09 1/m, k/k0 = 99.995
flux at mu = 0.5 m: 3.14159 rad; at mu = 3 m: 1.04720 rad
cone, L = 0.05 xi: sum on crossing = 7895.7 rad, shift 1/2 = 0.0657 rad
cone, L = 6 xi: error shift 0 = 3.3859e-02 rad, shift 1/4 = -7.6664e-05 rad
N, L/xi, C-1 (shift 0: grid, series), C-1 (shift 1/2: grid, series)
  20 0.182 +9.4249e+01 +9.4297e+01 -4.8271e-01 -4.6198e-01
 100 0.910 +3.3843e+00 +3.3934e+00 -3.2067e-01 -3.1776e-01
 200 1.821 +6.3884e-01 +6.4252e-01 -1.7665e-01 -1.7634e-01
 400 3.641 +6.5879e-02 +6.6734e-02 -4.0207e-02 -4.0559e-02
 840 7.647 +9.6620e-04 +9.9607e-04 -8.8840e-04 -9.1469e-04
L/xi needed: leading ln(2/eps) = 7.601, full series = 7.643
N needed = 840, L = 2.5200e-07 m, points = 705600
cone deficit bounds / eta^2: 0.0673 to 0.5872 rad
adaptive: 1-C = 6.3375e-04, Laplacian estimate = 6.3341e-04
adaptive: leaves = 12997, cells visited = 17329, uniform/visited = 40.7
adaptive: smallest h = 1.278e+06 1/m, bound = 2.431e+06 1/m
leaves for m, m/2, m/4, m/8, m/16: [12997, 14464, 15892, 17353, 18811]
increments [1467, 1428, 1461, 1458], 3 pi/eta^2 = 1473
link threshold N = 33, pi sqrt(t/m) = 32.93
link C at N-1 = 0.000, at N = 1.000
e^2/h = 3.87405e-05 S, one cone |sigma| = 1.9370e-05 S
sigma_xy N=20: shift 0 = -3.6900e-03 S, shift 1/2 = -2.0040e-05 S
sigma_xy N=840 shift 0 = -3.8778e-05 S, adaptive = -3.8716e-05 S
all good
```
